# Why a static Bethe–Salpeter kernel misses double excitations: a program that tests the result

```python
# Result under test: with L^-1(w) = L0^-1(w) - Xi and one-pole-per-orbital G, a static
# kernel Xi gives as many excitations as particle-hole (ph) pairs; a kernel pole adds
# rank(residue) roots. Model: two-electron Hubbard dimer, energies in eV, hbar = 1,
# H = -t hopping + U sum n_up n_dn + (Delta/2)(n2 - n1); i, a = RHF occupied, virtual.
# O1 = E_ai/sqrt2, O2 = O1^+, L_ab = <<O_a^+;O_b>>, L0^-1 = w sz - de, de = HF gap.
# A, B: static BSE (TDHF) blocks; J = (ii|aa), K = (ia|ia); V = <D|H|S>; D = double energy.
# Om_n exact singlet excitations, (X_n, Y_n) = <n|O1|0>, <n|O2|0>, s = (n_i - n_a)/2,
# wp = pole of the exact ph-block kernel, R its residue, Xi_inf its constant part.
import numpy as np
import sympy as sp
from functools import reduce
from scipy.optimize import brentq
from scipy.integrate import solve_ivp
from scipy.linalg import expm, hankel
from scipy.constants import physical_constants

HARTREE = physical_constants['Hartree energy in eV'][0]
t, U, Delta = 1.0, 2.0, 2.0
sz = np.diag([1.0, -1.0]); sx = np.array([[0.0, 1.0], [1.0, 0.0]])

def ann(k):
    return reduce(np.kron, [sz]*k + [np.array([[0.0, 1.0], [0.0, 0.0]])] + [np.eye(2)]*(3-k))
c = [[ann(0), ann(1)], [ann(2), ann(3)]]            # c[spin][site]
num = [[c[s][r].T @ c[s][r] for r in range(2)] for s in range(2)]
Nup, Ndn = num[0][0]+num[0][1], num[1][0]+num[1][1]
Splus = sum(c[0][r].T @ c[1][r] for r in range(2)); Szop = (Nup-Ndn)/2
S2 = Splus.T @ Splus + Szop @ Szop + Szop
vac = np.eye(16)[:, 0]
comm = lambda x, y: x @ y - y @ x

def sector(H, nu, nd):
    P = np.eye(16)[:, np.isclose(np.diag(Nup), nu) & np.isclose(np.diag(Ndn), nd)]
    e, v = np.linalg.eigh(P.T @ H @ P)
    return e, P @ v, P

def roots(f, poles, lo, hi):
    """Zeros of f by sign changes between its poles."""
    edges = [lo] + list(np.unique(np.round(poles, 9))) + [hi]; out = []
    for l, r in zip(edges[:-1], edges[1:]):
        g = np.geomspace(1e-7, (r-l)/4, 60)
        x = np.unique(np.concatenate([l+g, np.linspace(l, r, 2001)[1:-1], r-g]))
        y = np.array([f(z) for z in x])
        out += [brentq(f, x[k], x[k+1], xtol=1e-13) for k in np.where(y[:-1]*y[1:] < 0)[0]]
    return np.array(out)

def model(dl):
    h = np.array([[-dl/2, -t], [-t, dl/2]])
    H = sum(h[p, q]*c[s][p].T @ c[s][q] for s in range(2) for p in range(2) for q in range(2))
    H = H + U*sum(num[0][r] @ num[1][r] for r in range(2))
    d = brentq(lambda x: x - dl + U*x/np.hypot(x, 2*t), -10, 10, xtol=1e-15)
    m = d/np.hypot(d, 2*t)
    eps, C = np.linalg.eigh(h + U*np.diag([(1+m)/2, (1-m)/2]))
    assert abs(C[0, 0]**2 - (1+m)/2) < 1e-12         # self-consistency
    mo = [[sum(C[r, p]*c[s][r] for r in range(2)) for p in range(2)] for s in range(2)]
    eri = U*np.einsum('rp,rq,rs,rt->pqst', C, C, C, C)
    e, v, P = sector(H, 1, 1)
    sing = np.array([v[:, k] @ S2 @ v[:, k] < 0.5 for k in range(4)])
    O1 = (mo[0][1].T @ mo[0][0] + mo[1][1].T @ mo[1][0])/np.sqrt(2)
    O = [O1, O1.T]; psi = v[:, sing]; Es = e[sing]; g = psi[:, 0]
    Hb = P.T @ H @ P - Es[0]*np.eye(4); b = [P.T @ (o @ g) for o in O]
    def Lres(w):                                     # resolvent definition of L
        Gp, Gm = np.linalg.inv(w*np.eye(4)-Hb), np.linalg.inv(w*np.eye(4)+Hb)
        return np.array([[b[x] @ Gp @ b[y] - b[1-y] @ Gm @ b[1-x] for y in range(2)] for x in range(2)])
    return dict(h=h, H=H, m=m, eps=eps, C=C, mo=mo, eri=eri, e=e, Es=Es, psi=psi,
                ET=e[~sing][0], O=O, Lres=Lres)

def moment(state, H, O):
    return np.array([[state @ comm(O[x].T, comm(H, O[y])) @ state for y in range(2)] for x in range(2)])

M = model(Delta); H, mo, eri, O, psi, C, h = (M[k] for k in ('H', 'mo', 'eri', 'O', 'psi', 'C', 'h'))
de = M['eps'][1]-M['eps'][0]; E0 = M['Es'][0]; Om = M['Es'][1:]-E0; gs = psi[:, 0]
J, K, Jii, Jaa = eri[0, 0, 1, 1], eri[0, 1, 0, 1], eri[0, 0, 0, 0], eri[1, 1, 1, 1]
A, B, AT, BT = de+2*K-J, K, de-J, -K
V = np.sqrt(2)*(eri[0, 1, 1, 1]-eri[0, 1, 0, 0]); D = 2*de+Jii+Jaa-4*J+2*K

# integral formulas against operator algebra in Fock space
hf = mo[0][0].T @ mo[1][0].T @ vac; EHF = hf @ H @ hf
basis = np.array([hf, O[0] @ hf, O[0] @ O[0] @ hf]).T
Hci = basis.T @ H @ basis - EHF*np.eye(3)
assert np.allclose(Hci, [[0, 0, K], [0, A, V], [K, V, D]], atol=1e-11)
assert abs(abs(V) - np.sqrt(2)*U*M['m']*np.sqrt(1-M['m']**2)) < 1e-11
OT = (mo[0][1].T @ mo[0][0] - mo[1][1].T @ mo[1][0])/np.sqrt(2)
assert np.allclose(sz @ moment(hf, H, O) @ sz, [[A, B], [B, A]], atol=1e-11)
assert np.allclose(sz @ moment(hf, H, [OT, OT.T]) @ sz, [[AT, BT], [BT, AT]], atol=1e-11)
Wst, WstT = np.sqrt(A*A-B*B), np.sqrt(AT*AT-BT*BT)

# symbolic: static determinant for two ph pairs, and numerator of det L
w, a1, a2, a3, b1, b2, b3 = sp.symbols('w a1 a2 a3 b1 b2 b3')
Am, Bm = sp.Matrix([[a1, a2], [a2, a3]]), sp.Matrix([[b1, b2], [b2, b3]])
big = sp.diag(w, w, -w, -w) - Am.row_join(Bm).col_join(Bm.row_join(Am))
pol = sp.Poly(sp.expand(big.det(method='berkowitz')), w)
assert pol.degree() == 4 and pol.LC() == 1 and pol.nth(1) == 0 and pol.nth(3) == 0
x1, y1, x2, y2, o1, o2 = sp.symbols('x1 y1 x2 y2 o1 o2')
Pi = (w**2-o1**2)*(w**2-o2**2); Nm = sp.zeros(2, 2)
for x, y, o in ((x1, y1, o1), (x2, y2, o2)):
    u, ub = sp.Matrix([x, y]), sp.Matrix([y, x])
    Nm += u*u.T*sp.cancel(Pi/(w-o)) - ub*ub.T*sp.cancel(Pi/(w+o))
S1, S2s = x1**2-y1**2, x2**2-y2**2
Pn = -(S1+S2s)**2*w**2 + S1**2*o2**2 + S2s**2*o1**2 + 2*((x1*x2-y1*y2)**2+(x1*y2-y1*x2)**2)*o1*o2
assert sp.expand(Nm[0, 0]*Nm[1, 1]-Nm[0, 1]*Nm[1, 0]-Pn*Pi) == 0

# real-time linear response: number and value of frequencies from Hankel rank
dt, nt, kick = 0.2, 120, 1e-4; ts = dt*np.arange(nt); dip = np.array([-1.0, 1.0])
def tdhf(k):
    rhs = lambda _, p: -1j*(h @ p + U*abs(p)**2*p - M['eps'][0]*p)
    y = solve_ivp(rhs, (0, ts[-1]), np.exp(-1j*k*dip)*C[:, 0], t_eval=ts,
                  method='DOP853', rtol=1e-12, atol=1e-13).y
    return 2*dip @ abs(y)**2
def exact_rt(k):
    Dop = num[0][1]+num[1][1]-num[0][0]-num[1][0]
    p = expm(-1j*k*Dop) @ gs; step = expm(-1j*dt*H); out = []
    for _ in ts:
        out.append((p.conj() @ Dop @ p).real); p = step @ p
    return np.array(out)
def freqs(fun):
    sig = (fun(kick)-fun(-kick))/(2*kick)
    u, sv, _ = np.linalg.svd(hankel(sig[:60], sig[59:])); r = int(np.sum(sv > 1e-5*sv[0]))
    f = np.sort(np.angle(np.linalg.eigvals(np.linalg.pinv(u[:-1, :r]) @ u[1:, :r]))/dt)
    return r, f[f > 0]
r_hf, f_hf = freqs(tdhf); r_ex, f_ex = freqs(exact_rt)
assert r_hf == 2 and abs(f_hf[0]-Wst) < 1e-6
assert r_ex == 4 and np.allclose(f_ex, Om, atol=1e-6)

# general counting: 3 singles, 4 doubles, all coupled or one uncoupled
rng = np.random.default_rng(1); q = 0.2*rng.normal(size=(3, 3))
Ag = np.diag([3.0, 4.0, 5.0])+q+q.T; Dg = np.array([4.5, 6.0, 7.0, 8.0]); Vg0 = 0.4*rng.normal(size=(3, 4))
counts = []
for drop in (False, True):
    Vg = Vg0.copy()
    if drop: Vg[:, 1] = 0
    mat = lambda z: z*np.eye(3)-Ag-(Vg/(z-Dg)) @ Vg.T
    rt = roots(lambda z: np.linalg.det(mat(z)), Dg, -5, 20)
    ev = np.linalg.eigvalsh(np.block([[Ag, Vg], [Vg.T, np.diag(Dg)]]))
    if drop: ev = ev[abs(ev-Dg[1]) > 1e-9]
    assert len(rt) == 7-drop and np.allclose(rt, ev, atol=1e-9)
    Zs = 0
    for z in rt:
        lam, vec = np.linalg.eigh(mat(z)); xv = vec[:, np.argmin(abs(lam))]
        Zs += 1/(1+np.sum((Vg.T @ xv/(z-Dg))**2))
    assert abs(Zs-3) < 1e-7; counts.append((len(rt), Zs))

# two-level TDA dynamical kernel
wpm = (A+D)/2 + np.array([-1, 1])*np.sqrt((D-A)**2/4+V*V); Z = 1/(1+V*V/(wpm-D)**2)
assert np.allclose(roots(lambda z: z-A-V*V/(z-D), [D], 0, 20), wpm, atol=1e-10)
lam, vec = np.linalg.eigh(Hci[1:, 1:])
assert np.allclose(lam, wpm) and np.allclose(vec[0]**2, Z) and np.all(wpm <= Om)

# exact ph-block kernel
X = psi[:, 1:].T @ O[0] @ gs; Y = psi[:, 1:].T @ O[1] @ gs; sn = X**2-Y**2
occ = [sum(gs @ mo[s][p].T @ mo[s][p] @ gs for s in range(2)) for p in range(2)]
s = (occ[0]-occ[1])/2; assert abs(s-sn.sum()) < 1e-11
p_, q_ = X[0]*X[1]-Y[0]*Y[1], X[0]*Y[1]-Y[0]*X[1]
wp = np.sqrt(sn[0]**2*Om[1]**2+sn[1]**2*Om[0]**2+2*(p_**2+q_**2)*Om[0]*Om[1])/s
zl = roots(lambda z: np.linalg.det(M['Lres'](z)), Om, 0.05, 20)
assert len(zl) == 1 and abs(zl[0]-wp) < 1e-9
Lp = M['Lres'](wp); adj = np.array([[Lp[1, 1], -Lp[0, 1]], [-Lp[1, 0], Lp[0, 0]]])
R = adj*np.prod(wp**2-Om**2)/(2*s*s*wp); assert abs(np.linalg.det(R)) < 1e-10 and abs(R).max() > 0.1
Xinf = sz @ moment(gs, H, O) @ sz/s**2 - de*np.eye(2)
Xi = lambda z: Xinf+(1-1/s)*z*sz+R/(z-wp)-sx @ R @ sx/(z+wp)
L0inv = lambda z: z*sz-de*np.eye(2)
for z in (0.7, 2.0, 4.0, 7.5, 3+1j):
    assert np.allclose(Xi(z), L0inv(z)-np.linalg.inv(M['Lres'](z)), atol=1e-9)
rex = roots(lambda z: np.linalg.det(L0inv(z)-Xi(z)), [wp], 0, 30)
assert len(rex) == 2 and np.allclose(rex, Om, atol=1e-9)
Xi0 = Xi(0.0); rfr = roots(lambda z: np.linalg.det(L0inv(z)-Xi0), [], 0, 30)
assert len(rfr) == 1 and abs(Om-rfr[0]).min() > 1e-3

# symmetric dimer: double is dark in the ph block
Ms = model(0.0); g0, g2 = Ms['psi'][:, 0], Ms['psi'][:, 2]; Oms = Ms['Es'][1:]-Ms['Es'][0]
dark = max(abs(g2 @ o @ g0) for o in Ms['O'])
Vs = np.sqrt(2)*(Ms['eri'][0, 1, 1, 1]-Ms['eri'][0, 1, 0, 0])
vv = abs(sum(g2 @ Ms['mo'][k][1].T @ Ms['mo'][k][1] @ g0 for k in range(2)))
Li = [np.linalg.inv(Ms['Lres'](z)) for z in (1.0, 2.5, 4.0, 5.5)]
assert dark < 1e-11 and abs(Vs) < 1e-11 and vv > 0.1
assert all(np.allclose(Li[k]-2*Li[k+1]+Li[k+2], 0, atol=1e-9) for k in range(2))

# spin-flip static BSE from the M_S = 1 determinant, site basis
Asf = np.kron(np.eye(2), h+U*np.eye(2)) - np.kron(h, np.eye(2)) - U*np.diag([1.0, 0, 0, 1.0])
esf = np.linalg.eigvalsh(Asf)+np.trace(h); assert np.allclose(esf, M['e'], atol=1e-11)

# L0 from the exact G, static on-site kernel U, singlet channel
em, vm, _ = sector(H, 0, 1); ep, vp, _ = sector(H, 2, 1)
gap = np.array([a+b-2*E0 for a in em for b in ep])
Wm = np.array([[(vm[:, k] @ c[0][r] @ gs)*(vp[:, l] @ c[0][r].T @ gs) for r in range(2)]
               for k in range(2) for l in range(2)])
rG = roots(lambda z: np.linalg.det(np.eye(2)-U*(Wm.T*(2*gap/(z*z-gap**2))) @ Wm), gap, 0, 30)
sq = np.sqrt(gap)
assert len(rG) == 4
assert np.allclose(rG, np.sqrt(np.linalg.eigvalsh(np.diag(gap**2)+2*U*np.outer(sq, sq)*(Wm @ Wm.T))), atol=1e-8)

F = lambda v: ' '.join(f'{x:.4f}' for x in np.atleast_1d(v))
print(f'inputs t, U, Delta (eV): {F([t, U, Delta])}')
print(f'RHF cos2theta, sin2theta: {F([M["m"], np.sqrt(1-M["m"]**2)])}')
print(f'RHF eps_i, eps_a, gap (eV): {F(M["eps"])} {F(de)}')
print(f'J, K, Jii, Jaa (eV): {F([J, K, Jii, Jaa])}')
print(f'E_HF, E0, E0-E_HF (eV): {F([EHF, E0, E0-EHF])}')
print(f'exact singlet energies (eV): {F(M["Es"])}')
print(f'exact singlet excitations Om1, Om2 (eV): {F(Om)}')
print(f'exact triplet excitation (eV): {F(M["ET"]-E0)}')
print(f'weights HF, S, D in state 0: {F((basis.T @ psi[:, 0])**2)}')
print(f'weights HF, S, D in state 1: {F((basis.T @ psi[:, 1])**2)}')
print(f'weights HF, S, D in state 2: {F((basis.T @ psi[:, 2])**2)}')
print(f'static singlet A, B, root (eV): {F([A, B, Wst])}')
print(f'static triplet A, B, root (eV): {F([AT, BT, WstT])}')
print(f'kick strength {kick:.0e}, time step {dt} hbar/eV, samples {nt}')
print(f'real-time TDHF: Hankel rank {r_hf}, frequency (eV) {F(f_hf)}')
print(f'real-time exact: Hankel rank {r_ex}, frequencies (eV) {F(f_ex)}')
print(f'3 singles + 4 doubles: roots {counts[0][0]}, sum Z {F(counts[0][1])}')
print(f'same, one uncoupled: roots {counts[1][0]}, sum Z {F(counts[1][1])}')
print(f'|V|, D (eV): {F([abs(V), D])}; V^2 (eV^2): {F(V*V)}')
print(f'TDA dynamic roots (eV): {F(wpm)}; Z: {F(Z)}')
print(f'Om minus TDA dynamic roots (eV): {F(Om-wpm)}')
print(f'|X1|, |Y1|, |X2|, |Y2|: {F(abs(np.array([X[0], Y[0], X[1], Y[1]])))}')
print(f's1, s2, s: {F(sn)} {F(s)}; n_i, n_a: {F(occ)}')
print(f'p^2, q^2: {p_**2:.6f} {q_**2:.6f}; slope 1-1/s: {F(1-1/s)}')
print(f'exact kernel pole wp (eV): {F(wp)}')
print(f'R11, R12, R22 (eV^2): {F([R[0, 0], R[0, 1], R[1, 1]])}')
print(f'Xi_inf 11, 12 (eV): {F(Xinf[0])}; HF kernel 11, 12 (eV): {F([A-de, B])}')
print(f'roots with exact Xi(w) (eV): {F(rex)}')
print(f'Xi(0) 11, 12 (eV): {F(Xi0[0])}; only root (eV): {F(rfr)}')
print(f'Delta=0: Om1, Om2 (eV): {F(Oms)}; |V| (eV): {F(abs(Vs))}')
print(f'Delta=0: max(|X2|,|Y2|): {F(dark)}; |<2|E_aa|0>|: {F(vv)}')
print(f'spin-flip static, above lowest root (eV): {F(esf[1:]-esf[0])}')
print(f'exact-G L0 poles (eV): {F(np.sort(gap))}')
print(f'exact-G L0 + static U roots (eV): {F(rG)}')
print(f'hartree: static {F(Wst/HARTREE)}; Om1, Om2 {F(Om/HARTREE)}; wp {F(wp/HARTREE)}')
print('done: every assertion held')
```

Output:

```
inputs t, U, Delta (eV): 1.0000 2.0000 2.0000
RHF cos2theta, sin2theta: 0.4690 0.8832
RHF eps_i, eps_a, gap (eV): -0.1322 2.1322 2.2645
J, K, Jii, Jaa (eV): 0.7800 0.7800 1.2200 1.2200
E_HF, E0, E0-E_HF (eV): -1.4844 -1.6039 -0.1194
exact singlet energies (eV): -1.6039 1.1099 4.4940
exact singlet excitations Om1, Om2 (eV): 2.7138 6.0978
exact triplet excitation (eV): 1.6039
weights HF, S, D in state 0: 0.9740 0.0031 0.0228
weights HF, S, D in state 1: 0.0115 0.8613 0.1272
weights HF, S, D in state 2: 0.0145 0.1355 0.8500
static singlet A, B, root (eV): 3.0445 0.7800 2.9429
static triplet A, B, root (eV): 1.4844 -0.7800 1.2630
kick strength 1e-04, time step 0.2 hbar/eV, samples 120
real-time TDHF: Hankel rank 2, frequency (eV) 2.9429
real-time exact: Hankel rank 4, frequencies (eV) 2.7138 6.0978
3 singles + 4 doubles: roots 7, sum Z 3.0000
same, one uncoupled: roots 6, sum Z 3.0000
|V|, D (eV): 1.1716 5.4088; V^2 (eV^2): 1.3726
TDA dynamic roots (eV): 2.5623 5.8910; Z: 0.8551 0.1449
Om minus TDA dynamic roots (eV): 0.1515 0.2069
|X1|, |Y1|, |X2|, |Y2|: 0.8960 0.1462 0.4149 0.0489
s1, s2, s: 0.7814 0.1698 0.9512; n_i, n_a: 1.9512 0.0488
p^2, q^2: 0.132954 0.000284; slope 1-1/s: -0.0513
exact kernel pole wp (eV): 5.4957
R11, R12, R22 (eV^2): 1.7462 0.0691 0.0027
Xi_inf 11, 12 (eV): 1.3841 1.0596; HF kernel 11, 12 (eV): 0.7800 0.7800
roots with exact Xi(w) (eV): 2.7138 6.0978
Xi(0) 11, 12 (eV): 1.0659 1.0345; only root (eV): 3.1656
Delta=0: Om1, Om2 (eV): 3.2361 4.4721; |V| (eV): 0.0000
Delta=0: max(|X2|,|Y2|): 0.0000; |<2|E_aa|0>|: 0.4472
spin-flip static, above lowest root (eV): 1.6039 2.7138 6.0978
exact-G L0 poles (eV): 2.3793 5.2078 5.2078 8.0362
exact-G L0 + static U roots (eV): 3.0546 5.2351 5.2530 8.0364
hartree: static 0.1081; Om1, Om2 0.0997 0.2241; wp 0.2020
done: every assertion held
```
